# Updating an Inverse Slater Matrix: Cost, Rounding Error and Recomputation Interval: verification in Python

```python
"""Sherman-Morrison update of an inverse Slater matrix, and its rounding error.

D[i, j] = orbital j at electron i, M = inverse of D. Electron k moves and its
row becomes v. Results under test:
  ratio R = det D_new / det D = v . M[:, k]
  M_new[:, k] = M[:, k] / R
  M_new[:, j] = M[:, j] - M[:, k] (v . M[:, j]) / R   for j != k
An old residual D M - 1 is amplified by 1/R in column k, but a row's inherited
error vanishes when that electron moves. Rounding leaves an error ~ 1/R after
an excursion to small R. An unmoved row's error grows ~ sqrt(accepted moves).
Model: free same-spin fermions in a periodic cube of side 1.
"""
import itertools
import operator
from fractions import Fraction

import mpmath as mp
import numpy as np
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
inv = np.linalg.inv
norm = np.linalg.norm

WAVES = np.array([n for n in itertools.product(range(-2, 3), repeat=3)
                  if np.dot(n, n) <= 4 and n > (0, 0, 0)], dtype=float)
N = 2 * len(WAVES) + 1
STEP = 0.15


def orbitals(r):
    phase = 2 * np.pi * (r @ WAVES.T)
    one = np.ones(phase.shape[:-1] + (1,))
    return np.concatenate((one, np.sqrt(2) * np.cos(phase),
                           np.sqrt(2) * np.sin(phase)), axis=-1)


def update(M, k, v):
    """Return the inverse after row k becomes v, and the determinant ratio."""
    w = np.dot(v, M)
    R = w[k]
    column = M[:, k] / R
    new = M - np.outer(column, w)
    new[:, k] = column
    return new, R


def relative_error(A, reference):
    return norm(A - reference) / norm(reference)


def geometric_mean(values):
    return float(np.exp(np.mean(np.log(values))))


# Equilibrate the positions, with a fresh inverse every 200 proposals.
pos = rng.random((N, 3))
D = orbitals(pos)
M = inv(D)
for t in range(6000):
    k = rng.integers(N)
    trial = pos[k] + STEP * (2 * rng.random(3) - 1)
    v = orbitals(trial)
    if rng.random() < (v @ M[:, k]) ** 2:
        M, _ = update(M, k, v)
        pos[k], D[k] = trial, v
    if t % 200 == 199:
        M = inv(D)

# An ordinary move against direct inversion and direct determinants.
D0 = orbitals(pos)
M0 = inv(D0)
v = orbitals(pos[0] + np.array([0.05, 0.03, -0.02]))
D1 = D0.copy()
D1[0] = v
M1, R = update(M0, 0, v)
s0, l0 = np.linalg.slogdet(D0)
s1, l1 = np.linalg.slogdet(D1)
R_det = s0 * s1 * np.exp(l1 - l0)
err_plain = relative_error(M1, inv(D1))
assert abs(R - R_det) < 1e-9 * max(1, abs(R_det))
assert err_plain < 1e-9
print(f"electrons = orbitals N: {N}")
print(f"maximum step per coordinate: {STEP} box sides")
print(f"ordinary move, ratio from update: {R:.8f}")
print(f"ordinary move, ratio from determinants: {R_det:.8f}")
print(f"ordinary move, relative error of inverse: {err_plain:.1e}")


# Operation counts from numbers that count their own arithmetic.
class Counted:
    ops = 0

    def __init__(self, x):
        self.x = float(x)


def counting(op):
    def method(a, b):
        Counted.ops += 1
        return Counted(op(a.x, b.x))
    return method


Counted.__add__ = counting(operator.add)
Counted.__sub__ = counting(operator.sub)
Counted.__mul__ = counting(operator.mul)
Counted.__truediv__ = counting(operator.truediv)
to_counted = np.frompyfunc(Counted, 1, 1)
to_value = np.frompyfunc(lambda c: c.x, 1, 1)


def gauss_jordan(A):
    """In-place inversion without pivoting, for dominant diagonals."""
    A = A.copy()
    for p in range(len(A)):
        pivot = A[p, p]
        A[p, p] = Counted(1)
        A[p] = A[p] / pivot
        for i in range(len(A)):
            if i != p:
                factor = A[i, p]
                A[i, p] = Counted(0)
                A[i] = A[i] - A[p] * factor
    return A


dominant = rng.uniform(-1, 1, (N, N)) + 2 * N * np.eye(N)
inverse_c = gauss_jordan(to_counted(dominant))
inverse_ops = Counted.ops
assert np.allclose(to_value(inverse_c).astype(float), inv(dominant),
                   rtol=1e-9, atol=1e-13)
Counted.ops = 0
new_row = dominant[0] + rng.uniform(-1, 1, N)
updated_c, _ = update(inverse_c, 0, to_counted(new_row))
update_ops = Counted.ops
dominant[0] = new_row
assert np.allclose(to_value(updated_c).astype(float), inv(dominant),
                   rtol=1e-9, atol=1e-13)
assert abs(update_ops - 4 * N**2) <= 2 * N
assert abs(inverse_ops - 2 * N**3) <= 2 * N**2
print(f"operations per update: {update_ops}")
print(f"operations per inversion: {inverse_ops}")

# Exact fractions: a wrong inverse is cured once every row is replaced.
n = 5
ints = rng.integers(-2, 3, (n, n)) + 12 * np.eye(n, dtype=int)
exact_D = np.frompyfunc(lambda a: Fraction(int(a)), 1, 1)(ints)
stored = np.array([[Fraction(int(i == j), 10) for j in range(n)]
                   for i in range(n)], dtype=object)
wrong_before = 0
for k in range(n):
    product = np.dot(exact_D, stored)
    wrong_before = sum(product[i, j] != int(i == j)
                       for i in range(n) for j in range(n))
    stored, _ = update(stored, k, exact_D[k])
product = np.dot(exact_D, stored)
wrong_after = sum(product[i, j] != int(i == j)
                  for i in range(n) for j in range(n))
assert wrong_before > 0 and wrong_after == 0
print(f"exact test, wrong entries before last row: {wrong_before}")
print(f"exact test, wrong entries after last row: {wrong_after}")


def row_with_ratio(k, j, eps):
    """Row of electron k moved towards electron j until the ratio is eps."""
    def point(t):
        return orbitals(pos[k] + t * (pos[j] - pos[k]))
    t = brentq(lambda x: point(x) @ M0[:, k] - eps, 0, 1, xtol=1e-16)
    return point(t)


# Propagation of a deliberately planted residual through a small ratio.
k = 0
v = row_with_ratio(k, 1, 1e-2)
M_bad = M0 + 1e-6 * rng.standard_normal((N, N))
X = D0 @ M_bad - np.eye(N)
M_new, R_bad = update(M_bad, k, v)
D1 = D0.copy()
D1[k] = v
X_new = D1 @ M_new - np.eye(N)
w = v @ M_bad - np.eye(N)[k]
predicted = X - np.outer(X[:, k], w) / R_bad
predicted[k] = 0
others = np.arange(N) != k
gain = norm(X_new[others, k]) / norm(X[others, k])
assert norm(X_new - predicted) < 1e-6 * norm(predicted)
assert norm(X_new[k]) < 1e-6 * norm(X_new)
assert abs(gain * abs(R_bad) - 1) < 1e-6
print(f"planted residual, ratio: {R_bad:.6f}")
print(f"planted residual, measured gain in column k: {gain:.4f}")

# Excursions to small ratio and back, in double precision.
mp.mp.dps = 40


def precise_inverse(A):
    return np.array((mp.matrix(A.tolist()) ** -1).tolist(), dtype=float)


fresh_error = relative_error(M0, precise_inverse(D0))
print(f"fresh inverse at start, relative error: {fresh_error:.1e}")
epsilons = [1e-2, 1e-4, 1e-6, 1e-8]
pairs = [(2 * i, 2 * i + 1) for i in range(8)]
lasting, lasting_inside, at_point = [], [], {}
for eps in epsilons:
    back, back_inside, err_up, err_fresh = [], [], [], []
    for number, (k, j) in enumerate(pairs):
        v = row_with_ratio(k, j, eps)
        D1 = D0.copy()
        D1[k] = v
        M_small, _ = update(M0, k, v)
        M_inside = inv(D1)
        back.append(relative_error(update(M_small, k, D0[k])[0], M0))
        back_inside.append(relative_error(update(M_inside, k, D0[k])[0], M0))
        if number < 3 and eps in (epsilons[0], epsilons[-1]):
            reference = precise_inverse(D1)
            err_up.append(relative_error(M_small, reference))
            err_fresh.append(relative_error(M_inside, reference))
    lasting.append(geometric_mean(back))
    lasting_inside.append(geometric_mean(back_inside))
    print(f"R={eps:.0e}: error after return {lasting[-1]:.1e}, "
          f"if inverted at small R {lasting_inside[-1]:.1e}")
    if err_up:
        at_point[eps] = (geometric_mean(err_up), geometric_mean(err_fresh))
        print(f"R={eps:.0e}: error at small R, updated "
              f"{at_point[eps][0]:.1e}, fresh {at_point[eps][1]:.1e}")
slope = np.polyfit(np.log(epsilons), np.log(lasting), 1)[0]
print(f"power of R in error after return: {slope:.3f}")
assert abs(slope + 1) < 0.15
assert lasting_inside[-1] > 100 * fresh_error
for kind in (0, 1):
    assert at_point[epsilons[-1]][kind] > 1e4 * at_point[epsilons[0]][kind]

# Metropolis run: single and double inverses follow the same trajectory.
# Rows are rounded to single precision first, so both invert the same D.
SEGMENTS = 24
MULTIPLES = (1, 3, 10, 50)
K = MULTIPLES[-1] * N
checkpoints = {m * N: c for c, m in enumerate(MULTIPLES)}
frozen = np.zeros((2, SEGMENTS, len(MULTIPLES)))
moving = np.zeros_like(frozen)
ratios, accepted_flags, ratio_errors = [], [], []


def rounded(r):
    return orbitals(r).astype(np.float32).astype(float)


D = rounded(pos)
for seg in range(SEGMENTS):
    M64 = inv(D)
    M32 = M64.astype(np.float32)
    accepted = 0
    while accepted < K:
        k = rng.integers(N - 1)  # the last electron is never moved
        trial = pos[k] + STEP * (2 * rng.random(3) - 1)
        v = rounded(trial)
        R = v @ M64[:, k]
        accept = rng.random() < R * R
        ratios.append(R)
        accepted_flags.append(accept)
        if not accept:
            continue
        M64, _ = update(M64, k, v)
        M32, _ = update(M32, k, v.astype(np.float32))
        pos[k], D[k] = trial, v
        accepted += 1
        if accepted in checkpoints:
            c = checkpoints[accepted]
            for p, stored in enumerate((M32, M64)):
                row_error = norm(inv(stored.astype(float)) - D, axis=1)
                row_error /= norm(D, axis=1)
                frozen[p, seg, c] = row_error[-1]
                moving[p, seg, c] = np.sqrt(np.mean(row_error[:-1] ** 2))
    test_rows = rounded(pos + STEP * (2 * rng.random((N, 3)) - 1))
    R_stored = np.einsum("kj,jk->k", test_rows, M32.astype(float))
    R_fresh = np.einsum("kj,jk->k", test_rows, inv(D))
    ratio_errors.extend(abs(R_stored - R_fresh))

frozen_med = np.median(frozen, axis=1)
moving_med = np.median(moving, axis=1)
for c, m in enumerate(MULTIPLES):
    print(f"single, {m * N} accepted: row error unmoved "
          f"{frozen_med[0, c]:.2e}, moved {moving_med[0, c]:.2e}")
print(f"double, {K} accepted: row error unmoved "
      f"{frozen_med[1, -1]:.2e}, moved {moving_med[1, -1]:.2e}")
growth = np.log(frozen_med[0, -1] / frozen_med[0, 0]) / np.log(MULTIPLES[-1])
plateau = moving_med[0, -1] / moving_med[0, 1]
contrast = frozen_med[0, -1] / moving_med[0, -1]
precision_gain = frozen_med[0, -1] / frozen_med[1, -1]
roundoff_ratio = np.finfo(np.float32).eps / np.finfo(float).eps
print(f"growth power of unmoved-row error: {growth:.3f}")
print(f"moved-row error, {K} over {3 * N} accepted: {plateau:.2f}")
print(f"unmoved over moved row error at {K}: {contrast:.2f}")
print(f"single over double unmoved-row error: {precision_gain:.2e}")
print(f"single over double unit roundoff: {roundoff_ratio:.2e}")
assert 0.3 < growth < 0.75
assert 0.4 < plateau < 2.5
assert 2.5 < contrast < 20
assert 0.25 < precision_gain / roundoff_ratio < 4

# Frequency of accepted small ratios.
ratios = np.abs(ratios)
accepted_flags = np.array(accepted_flags)
acceptance = accepted_flags.mean()
density = np.mean(ratios < 0.05) / 0.1
limit = 0.2
counted = np.mean(accepted_flags & (ratios < limit))
cubic = 2 * density * limit**3 / 3
assert 0.6 < counted / cubic < 1.6
rare = 1e-3
wait = acceptance / (2 * density * rare**3 / 3)
print(f"proposals: {len(ratios)}, acceptance: {acceptance:.3f}")
print(f"density of proposed R at zero: {density:.3f}")
print(f"accepted with |R|<{limit}, per proposal: {counted:.2e}")
print(f"same from cubic law: {cubic:.2e}")
print(f"accepted moves per event |R|<{rare:.0e}: {wait:.1e}")

# Recomputation interval from cost and from accuracy.
allowed_cost = 0.01
tolerance = 1e-4
K_cost = N / (2 * allowed_cost)
K_accuracy = K * (tolerance / frozen_med[:, -1]) ** 2
overhead = inverse_ops / (K * update_ops)
median_ratio_error = np.median(ratio_errors)
high_ratio_error = np.percentile(ratio_errors, 99)
assert K >= K_cost * (1 - 1e-12) and overhead <= allowed_cost
assert K < K_accuracy[0] < K_accuracy[1]
assert median_ratio_error < tolerance
print(f"allowed extra cost: {100 * allowed_cost:.1f} percent")
print(f"row-error tolerance: {tolerance:.0e}")
print(f"lowest interval from cost: {K_cost:.0f} accepted moves")
print(f"max interval, unmoved row, single: {K_accuracy[0]:.1e} accepted moves")
print(f"max interval, unmoved row, double: {K_accuracy[1]:.1e} accepted moves")
print(f"chosen interval: {K} accepted moves")
print(f"counted extra cost: {100 * overhead:.3f} percent")
print(f"single, ratio error at interval, median: {median_ratio_error:.1e}")
print(f"single, ratio error, 99th percentile: {high_ratio_error:.1e}")
print("all tests passed")
```

Output:

```
electrons = orbitals N: 33
maximum step per coordinate: 0.15 box sides
ordinary move, ratio from update: 0.88225348
ordinary move, ratio from determinants: 0.88225348
ordinary move, relative error of inverse: 2.1e-15
operations per update: 4356
operations per inversion: 70785
exact test, wrong entries before last row: 5
exact test, wrong entries after last row: 0
planted residual, ratio: 0.010002
planted residual, measured gain in column k: 99.9800
fresh inverse at start, relative error: 1.2e-15
R=1e-02: error after return 5.1e-15, if inverted at small R 1.5e-14
R=1e-02: error at small R, updated 5.4e-14, fresh 4.6e-14
R=1e-04: error after return 3.9e-13, if inverted at small R 1.5e-12
R=1e-06: error after return 3.8e-11, if inverted at small R 1.4e-10
R=1e-08: error after return 4.2e-09, if inverted at small R 1.5e-08
R=1e-08: error at small R, updated 3.5e-08, fresh 4.4e-08
power of R in error after return: -0.988
single, 33 accepted: row error unmoved 8.73e-07, moved 7.24e-07
single, 99 accepted: row error unmoved 1.51e-06, moved 9.04e-07
single, 330 accepted: row error unmoved 2.88e-06, moved 9.13e-07
single, 1650 accepted: row error unmoved 7.73e-06, moved 1.11e-06
double, 1650 accepted: row error unmoved 1.42e-14, moved 2.28e-15
growth power of unmoved-row error: 0.558
moved-row error, 1650 over 99 accepted: 1.22
unmoved over moved row error at 1650: 6.99
single over double unmoved-row error: 5.46e+08
single over double unit roundoff: 5.37e+08
proposals: 72320, acceptance: 0.548
density of proposed R at zero: 0.248
accepted with |R|<0.2, per proposal: 1.33e-03
same from cubic law: 1.32e-03
accepted moves per event |R|<1e-03: 3.3e+09
allowed extra cost: 1.0 percent
row-error tolerance: 1e-04
lowest interval from cost: 1650 accepted moves
max interval, unmoved row, single: 2.8e+05 accepted moves
max interval, unmoved row, double: 8.2e+22 accepted moves
chosen interval: 1650 accepted moves
counted extra cost: 0.985 percent
single, ratio error at interval, median: 1.0e-06
single, ratio error, 99th percentile: 1.0e-04
all tests passed
```
